# Counting singlet and triplet encounters of two radicals: a program that tests the result

```python
"""Singlet and triplet fractions when two spin-1/2 radicals meet.

Result under test: for uncorrelated spins with polarization vectors P1, P2
the singlet probability is p_S = (1 - P1.P2)/4. It is 1/4, and the triplet
probability 3/4, when at least one radical is unpolarized.
Spins are in units of hbar; u, d = up, down along z; basis uu, ud, du, dd.
The example uses round illustrative values for a film and a thin liquid.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.stats import binom

sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one = np.eye(2)
spin1 = [np.kron(s, one) for s in (sx, sy, sz)]
spin2 = [np.kron(one, s) for s in (sx, sy, sz)]
total_sq = sum((a + b) @ (a + b) for a, b in zip(spin1, spin2))
s1_dot_s2 = sum(a @ b for a, b in zip(spin1, spin2))

# Count the eigenstates of total spin squared, S(S+1) = 0 or 2.
eigval, eigvec = np.linalg.eigh(total_sq)
n_singlet = int(np.sum(np.abs(eigval) < 1e-10))
n_triplet = int(np.sum(np.abs(eigval - 2) < 1e-10))
assert (n_singlet, n_triplet) == (1, 3)
singlet = eigvec[:, 0]
proj_s = np.outer(singlet, singlet.conj())
derived_singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
assert abs(abs(np.vdot(derived_singlet, singlet)) - 1) < 1e-12
t_zero = np.array([0, 1, 1, 0], complex) / np.sqrt(2)
t_plus = np.array([1, 0, 0, 0], complex)
t_minus = np.array([0, 0, 0, 1], complex)
for state in (t_plus, t_zero, t_minus):
    assert np.allclose(total_sq @ state, 2 * state)
assert np.allclose(proj_s, np.eye(4) / 4 - s1_dot_s2)

# Singlet probability of each product state, and their mean.
product_probs = np.abs(singlet) ** 2
p_s = product_probs.mean()
p_t = 1 - p_s
assert np.allclose(product_probs, [0, 0.5, 0.5, 0])
assert abs(p_s - 0.25) < 1e-12


def spinor(theta, phi):
    return np.array([np.cos(theta / 2), np.exp(1j * phi) * np.sin(theta / 2)])


# Independent road: radical 1 fully polarized, radical 2 averaged over
# all directions of the sphere by quadrature.
nodes, weights = np.polynomial.legendre.leggauss(8)
azimuths = 2 * np.pi * np.arange(12) / 12
fixed = spinor(0.7, 1.1)
sphere_mean = 0.0
for c, weight in zip(nodes, weights):
    for phi in azimuths:
        pair = np.kron(fixed, spinor(np.arccos(c), phi))
        sphere_mean += weight / 2 / 12 * abs(np.vdot(singlet, pair)) ** 2
assert abs(sphere_mean - 0.25) < 1e-12


def one_spin_matrix(pol):
    return one / 2 + pol[0] * sx + pol[1] * sy + pol[2] * sz


def singlet_fraction(rho):
    return np.trace(proj_s @ rho).real


# General law for polarized but uncorrelated radicals.
rng = np.random.default_rng(4)
for _ in range(20):
    pol1, pol2 = rng.uniform(-0.55, 0.55, (2, 3))
    rho = np.kron(one_spin_matrix(pol1), one_spin_matrix(pol2))
    assert abs(singlet_fraction(rho) - (1 - pol1 @ pol2) / 4) < 1e-12
p_both_up = singlet_fraction(np.outer(t_plus, t_plus))
up, down = np.array([0, 0, 1.0]), np.array([0, 0, -1.0])
p_opposite = singlet_fraction(
    np.kron(one_spin_matrix(up), one_spin_matrix(down)))

# Unpolarized but correlated: equal mixture of uu and dd.
rho_corr = (np.outer(t_plus, t_plus) + np.outer(t_minus, t_minus)) / 2
for s in spin1 + spin2:
    assert abs(np.trace(s @ rho_corr)) < 1e-12
p_correlated = singlet_fraction(rho_corr)
assert abs(p_both_up) < 1e-12 and abs(p_correlated) < 1e-12
assert abs(p_opposite - 0.5) < 1e-12


def singlet_prob_after(ham, start, times):
    """Singlet probability at each time; ham is in rad/s."""
    energy, vec = np.linalg.eigh(ham)
    amp = (singlet.conj() @ vec) * (vec.conj().T @ start)
    return np.abs(np.exp(-1j * np.outer(times, energy)) @ amp) ** 2


# Evolution changes single product states but not their mean.
raw = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
random_ham = raw + raw.conj().T
evolved = np.array([singlet_prob_after(random_ham, np.eye(4)[k], [0.8])[0]
                    for k in range(4)])
assert np.max(np.abs(evolved - product_probs)) > 0.05
assert abs(evolved.mean() - 0.25) < 1e-12

# Example inputs, round illustrative values. diff_film is high for an organic
# radical in a glassy film at room temperature; with a realistic value the
# encounter can outlast spin relaxation.
temperature = 300.0      # K
field = 1.0              # T, magnetic lens
field_diff = 1.0e-3      # T, local field difference of the two radicals
contact_nm = 0.5         # nm, distance that ends an encounter
diff_film = 1.0e-8       # cm2/s
diff_liquid = 1.0e-5     # cm2/s
relax_time = 1.0e-6      # s, electron spin relaxation
encounters = 1000

# Expected tally and its scatter, checked against the full distribution.
mean_s, mean_t = encounters * p_s, encounters * p_t
scatter = np.sqrt(encounters * p_s * p_t)
counts = np.arange(encounters + 1)
pmf = binom.pmf(counts, encounters, p_s)
mean_pmf = np.sum(counts * pmf)
assert abs(mean_pmf - mean_s) < 1e-6
assert abs(np.sqrt(np.sum((counts - mean_pmf) ** 2 * pmf)) - scatter) < 1e-6

# Thermal polarization, checked against the Boltzmann density matrix.
g_factor = abs(const.value("electron g factor"))
mu_b = const.value("Bohr magneton")


def polarization(temp):
    return np.tanh(g_factor * mu_b * field / (2 * const.k * temp))


for temp in (temperature, 1.0):
    ratio = g_factor * mu_b * field / (const.k * temp)
    boltz = expm(-ratio * (spin1[2] + spin2[2]))
    thermal = singlet_fraction(boltz / np.trace(boltz))
    assert abs(thermal - (1 - polarization(temp) ** 2) / 4) < 1e-12
pol_use = polarization(temperature)
shift = -pol_use ** 2 / 4

# Spin mixing while the radicals remain neighbours, for equal g factors and
# without dipolar coupling. The encounter times are order-of-magnitude
# estimates, distance squared over diffusion coefficient.
gamma = g_factor * mu_b / const.hbar
omega = gamma * field_diff
t_film = (contact_nm * 1e-7) ** 2 / diff_film
t_liquid = (contact_nm * 1e-7) ** 2 / diff_liquid
zeeman = gamma * field * (spin1[2] + spin2[2])
ham_long = zeeman + omega * spin1[2]
times = np.linspace(0, t_film, 3001)
numeric = singlet_prob_after(ham_long, t_zero, times)
assert np.max(np.abs(numeric - np.sin(omega * times / 2) ** 2)) < 1e-7
leak_liquid = np.sin(omega * t_liquid / 2) ** 2 / 4

# Without exchange, a transverse field difference hardly touches T+ in the
# strong field. When the exchange splitting matches the Zeeman energy, T+ or
# T- crosses the singlet and can convert completely.
ham_trans = zeeman + omega * spin1[0]
leak_plus = singlet_prob_after(ham_trans, t_plus, times).max()
assert leak_plus < 1e-6

# Exchange coupling reduces the mixing of T0 with the singlet during one stay
# in the liquid.
leaks = []
for exchange in np.concatenate(([0.0], np.logspace(7, 12, 60))):
    ham = omega * spin1[2] + exchange * s1_dot_s2
    leaks.append(singlet_prob_after(ham, t_zero, [t_liquid])[0] / 4)
assert abs(leaks[0] - leak_liquid) < 1e-12
assert max(leaks) <= leaks[0] + 1e-12 and leaks[-1] < 0.01 * leaks[0]

# Singlet plus T0 weight in the unpolarized mixture.
upper = p_s + np.vdot(t_zero, np.eye(4) / 4 @ t_zero).real

print("COUNTING")
print("eigenvalues of S^2 (hbar^2):", np.round(np.abs(eigval), 6))
print("number of singlet states:", n_singlet)
print("number of triplet states:", n_triplet)
print("singlet probability of uu, ud, du, dd:",
      np.round(product_probs, 6))
print(f"mean singlet fraction: {p_s:.4f}")
print(f"triplet fraction: {p_t:.4f}")
print(f"one spin polarized, other averaged over sphere: {sphere_mean:.4f}")
print("CASES OUTSIDE THE CONDITION, singlet fraction")
print(f"both spins up: {abs(p_both_up):.4f}")
print(f"one up, one down: {p_opposite:.4f}")
print(f"correlated mixture of uu and dd: {abs(p_correlated):.4f}")
print("EVOLUTION UNDER A RANDOM SPIN HAMILTONIAN")
print("singlet probabilities from uu, ud, du, dd:", np.round(evolved, 3))
print(f"their mean: {evolved.mean():.4f}")
print("EXAMPLE INPUTS (illustrative values)")
print(f"temperature: {temperature:.0f} K")
print(f"lens field: {field:.1f} T")
print(f"local field difference: {field_diff * 1e3:.1f} mT")
print(f"contact distance: {contact_nm:.1f} nm")
print(f"diffusion coefficient, film: {diff_film:.0e} cm2/s")
print(f"diffusion coefficient, thin liquid: {diff_liquid:.0e} cm2/s")
print(f"spin relaxation time: {relax_time * 1e9:.0f} ns")
print("EXAMPLE RESULTS")
print(f"number of first contacts: {encounters}")
print(f"expected singlets: {mean_s:.0f}")
print(f"expected triplets: {mean_t:.0f}")
print(f"standard deviation of either count: {scatter:.1f}")
print("NEGLECTED EFFECTS")
print(f"size of thermal polarization: {pol_use:.2e}")
print(f"change of singlet fraction by polarization: {shift:.2e}")
print(f"mixing angular frequency w: {omega:.3e} rad/s")
print(f"encounter time, film: {t_film * 1e9:.0f} ns")
print(f"encounter time, liquid: {t_liquid * 1e9:.2f} ns")
print(f"phase w t, film: {omega * t_film:.1f} rad")
print(f"phase w t, liquid: {omega * t_liquid:.4f} rad")
print(f"extra singlet fraction, one stay in liquid: {leak_liquid:.2e}")
print(f"largest singlet probability from T+, no exchange: {leak_plus:.1e}")
print(f"singlet plus T0 fraction: {upper:.4f}")
print(f"encounter time / relaxation time, film: {t_film / relax_time:.2f}")
print(f"encounter time / relaxation time, liquid: "
      f"{t_liquid / relax_time:.1e}")
print("verified")
```

Output:

```
COUNTING
eigenvalues of S^2 (hbar^2): [0. 2. 2. 2.]
number of singlet states: 1
number of triplet states: 3
singlet probability of uu, ud, du, dd: [0.  0.5 0.5 0. ]
mean singlet fraction: 0.2500
triplet fraction: 0.7500
one spin polarized, other averaged over sphere: 0.2500
CASES OUTSIDE THE CONDITION, singlet fraction
both spins up: 0.0000
one up, one down: 0.5000
correlated mixture of uu and dd: 0.0000
EVOLUTION UNDER A RANDOM SPIN HAMILTONIAN
singlet probabilities from uu, ud, du, dd: [0.044 0.237 0.464 0.255]
their mean: 0.2500
EXAMPLE INPUTS (illustrative values)
temperature: 300 K
lens field: 1.0 T
local field difference: 1.0 mT
contact distance: 0.5 nm
diffusion coefficient, film: 1e-08 cm2/s
diffusion coefficient, thin liquid: 1e-05 cm2/s
spin relaxation time: 1000 ns
EXAMPLE RESULTS
number of first contacts: 1000
expected singlets: 250
expected triplets: 750
standard deviation of either count: 13.7
NEGLECTED EFFECTS
size of thermal polarization: 2.24e-03
change of singlet fraction by polarization: -1.26e-06
mixing angular frequency w: 1.761e+08 rad/s
encounter time, film: 250 ns
encounter time, liquid: 0.25 ns
phase w t, film: 44.0 rad
phase w t, liquid: 0.0440 rad
extra singlet fraction, one stay in liquid: 1.21e-04
largest singlet probability from T+, no exchange: 5.0e-07
singlet plus T0 fraction: 0.5000
encounter time / relaxation time, film: 0.25
encounter time / relaxation time, liquid: 2.5e-04
verified
```
